\section*{Two-Photon Absorption Near Threshold: Two-Band Scaling and Its First Correction}

\section{Light below the gap}

Apart from phonon, exciton and free-carrier absorption, a pure semiconductor is transparent to weak light whose photon energy lies below its gap. At high intensity it absorbs nevertheless, because two photons together can lift an electron across the gap. The intensity then falls with depth as
\begin{equation}
\frac{dI}{dz}=-\beta I^2 ,
\end{equation}
and the coefficient $\beta$ is estimated below to be orders of magnitude larger in InSb than in GaAs or ZnSe. The question is how much of this follows from the gap alone.

Let $E_g$ be the gap, $\omega$ the photon energy and
\begin{equation}
x=\frac{\omega}{E_g},\qquad \delta=2x-1 .
\end{equation}
The range of interest is $\tfrac12<x<1$: two photons suffice and one does not. The small parameter of the asymptotic analysis is $\delta$, the excess energy $2\omega-E_g$ in units of the gap.

Atomic units are used in the algebra, so $c\approx137$. The light is linearly polarized along $\mathbf e$, with vector potential $A_0\cos\omega t$, field amplitude $\omega A_0$ and, in a medium of refractive index $n$,
\begin{equation}
I=\frac{nc\,\omega^2A_0^2}{8\pi},\qquad
A_0^4=\frac{64\pi^2I^2}{n^2c^2\omega^4}. \label{eq:A0}
\end{equation}

\section{The two-band model}

Take one conduction and one valence band, each doubly degenerate, with
\begin{equation}
H=\frac{E_g}{2}\tau_z+P\,\tau_x\,\boldsymbol\sigma\cdot\mathbf k ,\qquad E_P=2P^2 .
\end{equation}
Here $\tau$ acts on the band index, $\sigma$ on the spin, and $P$ is the band-edge momentum element. The two terms anticommute, so $H^2=\varepsilon^2$ with
\begin{equation}
\varepsilon=\sqrt{E_g^2/4+P^2k^2},\qquad E_{cv}=2\varepsilon\simeq E_g+\frac{2P^2k^2}{E_g}.
\end{equation}
Comparison with $E_g+k^2/2\mu$ gives the reduced mass
\begin{equation}
\frac1\mu=\frac{4P^2}{E_g}=\frac{2E_P}{E_g}. \label{eq:mu}
\end{equation}
A small gap means a small mass.

The field enters by $\mathbf k\to\mathbf k+\mathbf A$. Since $H$ is linear in $\mathbf k$, the coupling is $A_0\cos(\omega t)\,v$ with $v=P\tau_x\,\boldsymbol\sigma\cdot\mathbf e$, and there is no term in $A^2$. Excitons, phonons, free carriers, remote bands and the bare kinetic energy $k^2/2$ are left out.

\subsection{Velocity elements}

Let $\Pi_\pm=(1\pm H/\varepsilon)/2$ project on the conduction and valence states at $\mathbf k$, and let $\theta$ be the angle between $\mathbf k$ and $\mathbf e$. The anticommutator is $Hv+vH=2P^2k\cos\theta$. Placed between two projectors $\Pi_\pm$, where $H=\pm\varepsilon$, it gives
\begin{equation}
\Pi_\pm v\,\Pi_\pm=\pm\frac{P^2k\cos\theta}{\varepsilon}\,\Pi_\pm .
\end{equation}
Within each band the velocity is therefore a number, $v_c$ or $v_v=-v_c$. With $s=Pk/\varepsilon$,
\begin{equation}
v_c-v_v=2Ps\cos\theta . \label{eq:vdiff}
\end{equation}
For the interband part use $v^2=P^2$ and $\Pi_++\Pi_-=1$:
\begin{align}
2P^2&=\mathrm{Tr}(\Pi_+v^2)=\mathrm{Tr}(\Pi_+v\Pi_+v)+\mathrm{Tr}(\Pi_+v\Pi_-v),\\
\sum_{\rm spins}|v_{cv}|^2&=\mathrm{Tr}(\Pi_+v\Pi_-v)=2P^2\left(1-s^2\cos^2\theta\right). \label{eq:vcv}
\end{align}

\subsection{Two-photon amplitude}

Absorption comes from the part $\tfrac12A_0e^{-i\omega t}v$ of the coupling. To first order an electron from valence state $v$ reaches state $i$ with amplitude
\begin{equation}
a_i(t)=-\frac{A_0}{2}\,\frac{v_{iv}}{E_i-E_v-\omega}\,e^{i(E_i-E_v-\omega)t}.
\end{equation}
Inserting this in the equation for the final state $c$ shows that the second photon acts as a harmonic coupling of frequency $2\omega$ and strength
\begin{equation}
M=-\frac{A_0^2}{4}\sum_i\frac{v_{ci}v_{iv}}{E_i-E_v-\omega}. \label{eq:M}
\end{equation}
Energy conservation requires $E_{cv}=2\omega$, that is $\varepsilon=\omega$. If $i$ lies in the conduction band the denominator is $2\omega-\omega=\omega$; if it lies in the valence band it is $-\omega$. Hence
\begin{equation}
M=-\frac{A_0^2}{4\omega}\,v_{cv}\,(v_c-v_v). \label{eq:M2}
\end{equation}
One photon changes the band and the other acts within a band. The second factor vanishes at $k=0$, so the absorption starts more gently than the density of states.

Direct time propagation over one optical period tests this amplitude. At a single sign of $A_0$ the squared amplitude deviates from the formula by about $1.7\%$, downward for $+A_0$ and upward for $-A_0$. The deviation, here for $A_0P/\omega=0.005$, is proportional to $A_0$ and comes from starting the drive abruptly at its maximum; it vanishes if the period starts at a zero of the vector potential. It is not a correction to the steady rate, which cannot depend on the sign of $A_0$. The field-even amplitude gives a ratio of $0.9999$.

\section{Absorption coefficient of the model}

From (\ref{eq:vdiff}), (\ref{eq:vcv}) and (\ref{eq:M2}),
\begin{equation}
\sum_{\rm spins}|M|^2=\frac{A_0^4}{16\omega^2}\,2P^2(1-s^2\cos^2\theta)\,4P^2s^2\cos^2\theta .
\end{equation}
The angular averages of $\cos^2\theta$ and $\cos^4\theta$ are $\tfrac13$ and $\tfrac15$, so
\begin{equation}
\Big\langle\sum|M|^2\Big\rangle=\frac{A_0^4P^4}{2\omega^2}\,s^2\left(\frac13-\frac{s^2}{5}\right).
\end{equation}
At $\varepsilon=\omega$ we have $k=s\omega/P$ and $dE_{cv}/dk=2P^2k/\omega=2Ps$. The joint density of states, without spin, is
\begin{equation}
\rho=\frac{k^2}{2\pi^2}\,\frac{1}{2Ps}=\frac{s\,\omega^2}{4\pi^2P^3}.
\end{equation}
The golden rule gives the number of events per volume and time,
\begin{equation}
W=2\pi\rho\,\Big\langle\sum|M|^2\Big\rangle=\frac{A_0^4P}{4\pi}\,s^3\left(\frac13-\frac{s^2}{5}\right).
\end{equation}
Each event removes the energy $2\omega$, so $\beta=2\omega W/I^2$, and (\ref{eq:A0}) yields
\begin{equation}
\beta=\frac{32\pi P}{n^2c^2\omega^3}\,s^3\left(\frac13-\frac{s^2}{5}\right),\qquad s^2=1-\frac{1}{(2x)^2}. \label{eq:full}
\end{equation}
This is the lowest-order result with the full dispersion of the model. It was tested against numerical diagonalization at three values of $x$.

\section{Leading behaviour near threshold}

For small $\delta$ the bands are parabolic and the interband element is constant. Then $\sum|v_{cv}|^2=E_P$, $v_c-v_v=k\cos\theta/\mu$ and $\rho=\mu k/2\pi^2$, so
\begin{align}
W&=2\pi\cdot\frac{A_0^4}{16\omega^2}\cdot E_P\,\frac{k^2}{3\mu^2}\cdot\frac{\mu k}{2\pi^2}
=\frac{A_0^4E_P\,k^3}{48\pi\mu\,\omega^2}\\
&=\frac{\sqrt2}{24\pi}\,\frac{A_0^4E_P\sqrt\mu\,(E_g\delta)^{3/2}}{\omega^2},
\end{align}
where $k^2=2\mu E_g\delta$ was used. Multiplying by $2\omega/I^2$ and inserting (\ref{eq:A0}) gives
\begin{equation}
\beta_{\rm par}=\frac{16\sqrt2\,\pi}{3}\,\frac{E_P\sqrt\mu\,(E_g\delta)^{3/2}}{n^2c^2\omega^5}.
\end{equation}
Now put $\sqrt\mu=\sqrt{E_g/2E_P}$ and $\omega^5=E_g^5(2x)^5/32$:
\begin{equation}
\boxed{\;\beta_{\rm par}=\frac{512\pi}{3c^2}\,\frac{\sqrt{E_P}}{n^2E_g^3}\,F(x),\qquad
F(x)=\frac{(2x-1)^{3/2}}{(2x)^5}\;} \label{eq:par}
\end{equation}

The exponent $\tfrac32$ has two sources: $\delta^{1/2}$ from the density of states and $\delta$ from the squared intraband velocity. The power $\omega^{-5}$ collects $\omega^{-4}$ from $A_0^4$, $\omega^{-2}$ from the squared denominator and $\omega$ from the absorbed energy. The root of $E_P$ remains because stronger coupling raises the transition probability by $E_P$ but lowers $\sqrt\mu$ by $E_P^{-1/2}$.

The maximum of $F$ follows from
\begin{equation}
\frac{d\ln F}{d\delta}=\frac{3}{2\delta}-\frac{5}{1+\delta}=0\;\Rightarrow\;\delta=\frac37,\quad x=\frac57,\quad F=0.0472 .
\end{equation}

\section{The first correction}

Equation (\ref{eq:par}) is correct to leading order in $\delta$. Its error is found by dividing (\ref{eq:full}) by it. With $P=\sqrt{E_P/2}$ and $\omega=E_g(1+\delta)/2$,
\begin{equation}
R=\frac{\beta}{\beta_{\rm par}}=\frac{s^3(1+\delta)^2}{2\sqrt2\,\delta^{3/2}}\left(1-\frac{3s^2}{5}\right),\qquad
s^2=\frac{\delta(2+\delta)}{(1+\delta)^2}.
\end{equation}
Inserting $s^3=\delta^{3/2}(2+\delta)^{3/2}/(1+\delta)^3$ removes the fractional power of $\delta$:
\begin{equation}
R=\frac{(1+\delta/2)^{3/2}}{1+\delta}\left[1-\frac35\,\frac{\delta(2+\delta)}{(1+\delta)^2}\right]. \label{eq:R}
\end{equation}
To first order the three factors are $1+\tfrac34\delta$, $1-\delta$ and $1-\tfrac65\delta$, so
\begin{equation}
\boxed{\;R=1-\frac{29}{20}\,\delta+O(\delta^2)\;} \label{eq:corr}
\end{equation}

The physical origin of the coefficient is seen by comparing each ingredient with its parabolic form at the same $\delta$.
\begin{itemize}
\item The squared velocity difference is $4P^2s^2\cos^2\theta$ instead of $8P^2\delta\cos^2\theta$. The ratio is $(1+\delta/2)/(1+\delta)^2\simeq1-\tfrac32\delta$: the bands bend towards straight lines and the velocity saturates.
\item The interband element weakens along $\mathbf k$, which gives $1-\tfrac35s^2\simeq1-\tfrac65\delta$.
\item The density of states is larger by $(1+\delta)\sqrt{1+\delta/2}\simeq1+\tfrac54\delta$.
\end{itemize}
The sum is $-\tfrac32-\tfrac65+\tfrac54=-\tfrac{29}{20}$, as it must be.

It is instructive to expand $F$ as well. Since $(1+\delta)^{-5}\simeq1-5\delta$, the strict expansion of the model is
\begin{equation}
\beta=\frac{512\pi}{3c^2}\frac{\sqrt{E_P}}{n^2E_g^3}\,\delta^{3/2}\left[1-\frac{129}{20}\,\delta+O(\delta^2)\right].
\end{equation}
Of the coefficient $6.45$, the factor $\omega^{-5}$ supplies $5$. Keeping that factor unexpanded, as (\ref{eq:par}) does, thus captures most of the first correction, and the band structure supplies the remaining $1.45$.

At $x=0.5005$, where $\delta=0.001$, (\ref{eq:corr}) predicts $0.99855$, and diagonalization gives the same digits. Farther out:
\begin{center}
\begin{tabular}{cccc}
$x$ & $\delta$ & $1-\frac{29}{20}\delta$ & full $R$\\
0.55 & 0.10 & 0.855 & 0.876\\
0.60 & 0.20 & 0.710 & 0.785\\
0.714 & 0.43 & 0.379 & 0.650
\end{tabular}
\end{center}
At $\delta=0.1$ the corrected value is $2.4\%$ below the full one, relative to the latter. At the maximum of $F$ the first correction overshoots badly, and (\ref{eq:R}) should be used. The parabolic formula itself is there too large by a factor $1/0.65\approx1.5$ within this model. Because $R$ falls with $\delta$, the maximum of (\ref{eq:full}) lies lower than that of $F$, near $x=0.66$.

\section{Why the gap scaling outlives the expansion}

The factor $\sqrt{E_P}/(n^2E_g^3)$ does not rest on small $\delta$. Consider any Hamiltonian linear in $\mathbf k$ whose parameters are $E_g$ and $P$, and write $\mathbf k=E_g\mathbf q/P$. Then energies are $E_g$ times functions of $\mathbf q$, and velocities are $P$ times such functions. At fixed $x$,
\begin{equation}
|M|^2\propto A_0^4\frac{P^4}{E_g^2},\qquad \int d^3k\,\delta(E_{cv}-2\omega)\propto\frac{E_g^3}{P^3}\cdot\frac1{E_g}.
\end{equation}
The product is $A_0^4P$. With $A_0^4\propto I^2/(n^2c^2E_g^4)$ and the absorbed energy $2\omega\propto E_g$,
\begin{equation}
\beta=\frac{\sqrt{E_P}}{n^2c^2E_g^3}\,G(x). \label{eq:scal}
\end{equation}
The function $G$ depends on the model; the prefactor does not. A spin-orbit splitting $\Delta$ is allowed if $\Delta/E_g$ is held fixed. Numerical tests with gaps of $0.18$ and $2.7$ eV confirm this for $\Delta=0$ and $\Delta=E_g/2$.

\section{A second case: heavy holes}

The valence band of a zincblende crystal is built from three $p$ orbitals. How much does this change $G$ at threshold? Take an $s$ orbital $S$ at energy $E_g$ and $p$ orbitals at zero, without spin-orbit coupling. Only the orbital $L$ along $\mathbf k$ couples to $S$, with strength $Pk$. The transverse orbitals form flat heavy-hole bands; let $T$ be the one in the plane of $\mathbf k$ and $\mathbf e$. To first order in $a=Pk/E_g$ the coupled states are
\begin{equation}
|c\rangle=|S\rangle+a|L\rangle,\qquad |l\rangle=|L\rangle-a|S\rangle .
\end{equation}
The velocity operator joins $S$ with $\cos\theta\,L+\sin\theta\,T$ with strength $P$, so
\begin{align}
v_{cl}&=P\cos\theta, & v_{cT}&=P\sin\theta, & v_{TT}&=0,\\
v_{cc}&=2aP\cos\theta, & v_{ll}&=-2aP\cos\theta, & v_{lT}&=-aP\sin\theta .
\end{align}
In (\ref{eq:M}) the denominators are again $\omega$ for $i=c$ and $-\omega$ for valence states, to leading order. The sums are
\begin{align}
l\to c:&\quad \frac{aP^2}{\omega}\left(2\cos^2\theta+2\cos^2\theta+\sin^2\theta\right)=\frac{aP^2}{\omega}(1+3\cos^2\theta),\\
T\to c:&\quad \frac{aP^2}{\omega}\left(2+1\right)\sin\theta\cos\theta .
\end{align}
The squares average to $1+2+\tfrac95=\tfrac{24}5$ and $9(\tfrac13-\tfrac15)=\tfrac65$, in units of $a^2P^4/\omega^2$. In the two-band model $v_c-v_v=4aP\cos\theta$ near the edge, which gives $\tfrac{16}3$ per spin in the same units.

The remaining weight is $k^2\rho\propto\mu k^3\propto\mu^{5/2}$ at given $\delta$. The light-hole transition has $E_{cv}\simeq E_g+2P^2k^2/E_g$, the same $\mu$ as before. For the flat band only the conduction electron disperses, $E_{cv}\simeq E_g+P^2k^2/E_g$, and $\mu$ is doubled. Therefore
\begin{equation}
\frac{\beta}{\beta_{\rm par}}\to\frac{\frac{24}5+2^{5/2}\cdot\frac65}{\frac{16}3}=\frac9{10}+\frac9{40}\,2^{5/2}=2.17 .
\end{equation}
Diagonalization at $x=0.5005$ gives $2.167$ against the limit $2.173$. In this model, without spin-orbit coupling, more than half of the absorption at threshold comes from the heavy holes, through the weight $2^{5/2}$: a factor $2^{3/2}$ from the larger density of states and a factor $2$ from the larger $k^2$ at the same $\delta$. The ratio falls to $1.25$ at $x=5/7$ and to $1.13$ at $x=0.95$. That it is closer to one there does not validate parabolic bands: an omitted enhancement and an omitted reduction partly offset each other.

In the crystals compared below, the spin-orbit splitting is much larger than the excess energy at threshold and moves one pair of valence bands away from the edge. With their gaps and splittings, the eight-band model gives a threshold factor of about $1.5$ instead of $2.17$, and the heavy holes supply roughly $40$ to $50\%$ of the absorption there.

\section{InSb, GaAs and ZnSe}

The materials are compared at the same $x=5/7$, hence at different photon energies. Rough room-temperature gaps are $0.18$, $1.4$ and $2.7$ eV, and rough refractive indices $4.0$, $3.4$ and $2.5$. A common round value $E_P=24$ eV is chosen, since it enters through its root: a $20\%$ change moves $\beta$ by about $10\%$.

With energies in eV, the prefactor $512\pi/3c^2$ becomes $0.0519$ \AA\,fs\,eV$^{3/2}$. For GaAs,
\begin{equation}
\beta_{\rm par}=\frac{0.0519\times\sqrt{24}\times0.0472}{3.4^2\times1.4^3}
=\frac{0.0120}{31.7}=3.8\times10^{-4}\ \text{\AA\,fs/eV},
\end{equation}
which is $24$ cm/GW. The same arithmetic gives:
\begin{center}
\begin{tabular}{lcccc}
 & $\omega$ (eV) & $\beta_{\rm par}$ (\AA\,fs/eV) & (cm/GW) & Kane$/\beta_{\rm par}$\\
InSb & 0.13 & $0.13$ & $8.0\times10^3$ & 0.87\\
GaAs & 1.0 & $3.8\times10^{-4}$ & 24 & 1.04\\
ZnSe & 1.9 & $9.7\times10^{-5}$ & 6.1 & 1.11
\end{tabular}
\end{center}

From ZnSe to InSb the gap factor is $(2.7/0.18)^3=3375$. The larger index of InSb reduces it by $(2.5/4.0)^2=0.39$, leaving about $1300$, or three orders of magnitude. Between GaAs and ZnSe the gap factor is $7.2$ and the total only $3.9$, because the index factor $(2.5/3.4)^2=0.54$ nearly halves it.

The last column uses an eight-band Kane model with rough spin-orbit splittings of $0.8$, $0.3$ and $0.4$ eV. By (\ref{eq:scal}) its entries would be equal if $\Delta/E_g$ were. The actual values of $\Delta/E_g$ are about $4.4$, $0.21$ and $0.15$, and this alone makes the entries differ. The InSb to ZnSe ratio becomes about $1000$ instead of $1300$: the orders of magnitude stand, the second digit does not.

\section{Where the estimate fails}

The comparison holds at equal $x$, not at equal wavelength. The two-photon windows $E_g/2<\omega<E_g$ of GaAs and ZnSe overlap only between $1.35$ and $1.40$ eV, and that of InSb overlaps neither. At $1.0$ eV, InSb absorbs single photons and ZnSe cannot absorb even two.

The attraction between electron and hole, omitted here, raises the absorption and changes the law $\delta^{3/2}$ near threshold. The effect fades slowly: for a hydrogen-like pair in a $p$ state, the enhancement is about $2.5$ at an excess energy of ten exciton binding energies and still about $1.4$ at a hundred. The limit $\delta\to0$ is thus a limit of the model, not of the crystal. The neglected bare kinetic term $k^2/2$ is the same for all bands. It drops out of $E_{cv}$, and its velocity $k\cos\theta$ adds $k\cos\theta\,v_{cv}(1/\omega-1/\omega)=0$ to the sum in (\ref{eq:M}), so it leaves $\beta$ unchanged. Terms in $k^2$ from remote bands differ from band to band and do not cancel. If they are of the size of the bare term, they are measured by $E_g/E_P$ relative to the inverse conduction mass $E_P/E_g$ of the model, which is below $1\%$ for InSb but $11\%$ for ZnSe. In the real crystals they are larger: the heavy-hole curvature differs from the bare term by roughly two to four times that term. Rough values for these curvatures lower the eight-band $\beta$ at $x=5/7$ by about $2\%$ in InSb and by between $1$ and $15\%$ in GaAs and ZnSe, depending on the conduction-band term, so the last column of the table describes the model and is uncertain by that much for the crystals. The conduction band was taken as empty, which fails for InSb at room temperature: with about $2\times10^{16}$ thermal electrons per cm$^3$, state filling lowers $\beta$ by about $6\%$ at $x=5/7$, $20\%$ at $x=0.55$ and close to $30\%$ near threshold. Finally, $\beta$ describes lowest-order absorption; at high intensity, level shifts and the carriers created by the light add terms beyond $I^2$.

\section*{Calculated quantities}
\begin{verbatim}
Squared amplitude / formula, +A0 and -A0: 0.983076, 1.016946
Squared field-even amplitude / formula: 0.999939
Prefactor K: 0.051877 angstrom fs eV^(3/2)
Prefactor K, converted and from SI: 3237.9, 3237.9 cm/GW eV^(5/2)
Two-band / parabolic beta at x=0.5005: 0.99855
Kane / parabolic beta at x=0.5005: 2.16713
Kane threshold factor, formula: 2.17279
Peak x: 0.714286; F at peak: 0.047155
Shape: x, F, two-band/parabolic, Kane(no spin-orbit)/parabolic
  0.5500  0.01964  0.8763  1.7548
  0.6000  0.03595  0.7851  1.5156
  0.7143  0.04715  0.6500  1.2481
  0.8000  0.04432  0.5877  1.1653
  0.9500  0.03448  0.5203  1.1309
Common E_P: 24.0 eV; comparison at x=0.7143
InSb: Eg=0.18 eV, n=4.0, spin-orbit=0.8 eV
  window 0.090 to 0.180 eV; photon 0.1286 eV; excess 0.0771 eV
  reduced mass 0.00375 m_e; k 0.00871 1/angstrom; Eg/E_P 0.0075
  beta parabolic 0.1284 angstrom fs/eV = 8016 cm/GW
  beta full two-band 5211 cm/GW; Kane 6973 cm/GW
  Kane / parabolic 0.8699
GaAs: Eg=1.40 eV, n=3.4, spin-orbit=0.3 eV
  window 0.700 to 1.400 eV; photon 1.0000 eV; excess 0.6000 eV
  reduced mass 0.02917 m_e; k 0.06777 1/angstrom; Eg/E_P 0.0583
  beta parabolic 0.0003778 angstrom fs/eV = 23.58 cm/GW
  beta full two-band 15.33 cm/GW; Kane 24.49 cm/GW
  Kane / parabolic 1.0386
ZnSe: Eg=2.70 eV, n=2.5, spin-orbit=0.4 eV
  window 1.350 to 2.700 eV; photon 1.9286 eV; excess 1.1571 eV
  reduced mass 0.05625 m_e; k 0.13071 1/angstrom; Eg/E_P 0.1125
  beta parabolic 9.742e-05 angstrom fs/eV = 6.08 cm/GW
  beta full two-band 3.952 cm/GW; Kane 6.743 cm/GW
  Kane / parabolic 1.1089
Ratios: gap factor, index factor, parabolic total, Kane total
  InSb/GaAs: 470.51, 0.7225, 339.94, 284.72
  GaAs/ZnSe: 7.17, 0.5407, 3.88, 3.63
  InSb/ZnSe: 3375.00, 0.3906, 1318.36, 1034.12
log10 InSb/ZnSe, parabolic: 3.120
\end{verbatim}
